# Intrinsic Transit Frequency of a 20 nm Channel and Its First Correction: a program that tests the result

```python
# Result under test: the intrinsic transit frequency of a channel is
#     f_T = 1/(2 pi tau) = v/(2 pi L),
# L = channel length, v = constant carrier velocity, tau = L/v = transit time.
# f_T is the low-frequency 1/f current gain extrapolated to unity, with all
# image charge on the gate and no parasitic elements.
# Also sized: degeneracy, spread of transit times, acceleration, scattering,
# parasitics, tunnelling and temperature, for a silicon-like n-channel.
# Internal units are SI; device quantities are per metre of gate width.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

q, kB, hbar, me = sc.e, sc.k, sc.hbar, sc.m_e
L, v = 20e-9, 2e5
T, T_hot = 300.0, 360.0
mt, ml = 0.19 * me, 0.92 * me       # rough silicon masses
n_sheet = 1e17                      # 1e13 per cm2
C_area = 2.5e-2                     # 2.5 uF/cm2
mfp = 15e-9
V_drain, gap = 0.7, 1.12
splitting = 0.10                    # valley-ladder splitting, eV
C_fringe = 2e-10                    # 0.2 fF/um on each side
R_side = 75e-6                      # 75 ohm um on each side
g_ds = 500.0                        # 0.5 mS/um

tau = L / v
f_T = 1 / (2 * np.pi * tau)
assert 1.5e12 < f_T < 1.7e12


def marched_gain(freq, cells=4000):
    """Current gain from a box-scheme solution of charge continuity."""
    omega, dx = 2 * np.pi * freq, L / cells
    charge = np.empty(cells + 1, complex)
    charge[0] = 1 / v
    a = 0.5j * omega * dx
    for i in range(cells):
        charge[i + 1] = charge[i] * (v - a) / (v + a)
    total = dx * (charge.sum() - 0.5 * (charge[0] + charge[-1]))
    return abs(v * charge[-1] / (1j * omega * total))


low = f_T / 1000
assert abs(low * marched_gain(low) / f_T - 1) < 1e-5
for ratio in (0.3, 1.0, 1.8):
    expected = 1 / (2 * np.sin(ratio / 2))
    assert abs(marched_gain(ratio * f_T) / expected - 1) < 1e-5
f_unity = brentq(lambda f: marched_gain(f) - 1, 0.5 * f_T, 1.5 * f_T)
assert abs(f_unity * 6 * tau - 1) < 1e-5


# Ballistic carriers at the source: only forward-moving states are filled.
def fermi_half(eta):
    top = np.sqrt(max(eta, 0) + 40)
    val = quad(lambda y: 2 * y * y * expit(eta - y * y), 0, top,
               epsabs=0, epsrel=1e-10, limit=200)[0]
    return 2 / np.sqrt(np.pi) * val


def density_flux(eta, temp, ladders):
    """Each ladder: valley count, transport mass, width mass, shift in eV."""
    density = flux = 0.0
    for valleys, mx, my, shift in ladders:
        e = eta - shift * q / (kB * temp)
        pref = valleys * np.sqrt(mx * my) * kB * temp / (2 * np.pi * hbar**2)
        density += pref * np.logaddexp(0, e)
        flux += pref * np.sqrt(2*kB*temp/(np.pi*mx)) * fermi_half(e)
    return density, flux


def momentum_sum(eta, temp, ladder):
    """Density and flux by direct integration over the half plane kx > 0."""
    valleys, mx, my, shift = ladder
    e = eta - shift * q / (kB * temp)
    x, w = np.polynomial.legendre.leggauss(240)
    top = np.sqrt(max(e, 0) + 35)
    x, w = top * (x + 1) / 2, top * w / 2
    kx_unit = np.sqrt(2 * mx * kB * temp) / hbar
    ky_unit = np.sqrt(2 * my * kB * temp) / hbar
    occ = expit(e - x[:, None]**2 - x[None, :]**2)
    measure = valleys * 2 / (2*np.pi)**2 * 2 * kx_unit * ky_unit
    speed = hbar * kx_unit * x / mx
    return measure * (w @ occ @ w), measure * ((w * speed) @ occ @ w)


one = [(2, mt, mt, 0.0)]
two = one + [(2, ml, mt, splitting), (2, mt, ml, splitting)]
for ladder in two:
    for test_eta in (-2.0, 5.0):
        formula = density_flux(test_eta, T, [ladder])
        direct = momentum_sum(test_eta, T, ladder)
        assert np.allclose(formula, direct, rtol=1e-5, atol=0)


def level(temp, ladders):
    return brentq(lambda e: density_flux(e, temp, ladders)[0] / n_sheet - 1,
                  -20, 60)


def injection_velocity(temp, ladders):
    n, j = density_flux(level(temp, ladders), temp, ladders)
    return j / n


def differential_velocity(eta):
    h = 1e-3
    n1, j1 = density_flux(eta - h, T, one)
    n2, j2 = density_flux(eta + h, T, one)
    return (j2 - j1) / (n2 - n1)


def velocity_ratio(eta):
    n, j = density_flux(eta, T, one)
    return differential_velocity(eta) * n / j


eta = level(T, one)
v_inj = injection_velocity(T, one)
v_two = injection_velocity(T, two)
v_hot = injection_velocity(T_hot, one)
v_diff = differential_velocity(eta)
# This ratio is for one ladder; with the second ladder at 0.1 eV it is only
# about 1.04, so the increase in f_T nearly vanishes.
degeneracy_factor = velocity_ratio(eta)
assert abs(velocity_ratio(-10.0) - 1) < 1e-3
assert abs(velocity_ratio(60.0) - 1.5) < 5e-3
assert abs(v_inj / v - 1) < 0.2

# Modulated carriers sit near the Fermi level; they have a spread of times.
top = np.sqrt(max(eta, 0) + 30)
u = (np.arange(16000) + 0.5) * top / 16000
wy = (np.arange(300) + 0.5) * top / 300
weight = np.zeros_like(u)
for y in wy:
    occupation = expit(eta - u * u - y * y)
    weight += occupation * (1 - occupation)
mean_u = np.sum(u * weight) / np.sum(weight)
assert abs(np.sqrt(2*kB*T/mt) * mean_u / v_diff - 1) < 1e-3
flux_weight = u * weight / np.sum(u * weight)


def mean_phase(theta):
    return np.sum(flux_weight * np.exp(-1j * theta * mean_u / u))


theta_spread = brentq(lambda x: mean_phase(x).real - 0.5, 0.2, 2.5)
phase = mean_phase(theta_spread)
assert abs(abs(phase / (1 - phase)) - 1) < 1e-8


# Collisionless acceleration in a parabolic band over the last drop metres.
v_end = np.sqrt(v * v + 2 * q * V_drain / mt)


def accelerated_time(drop):
    return (L - drop) / v + 2 * drop / (v + v_end)


def speed_at(x, drop):
    return np.sqrt(v*v + (v_end**2 - v*v) * max(x - L + drop, 0) / drop)


for drop in (5e-9, L):
    start = (L - drop) / L
    numeric = L * (quad(lambda s: 1 / speed_at(s*L, drop), 0, start)[0]
                   + quad(lambda s: 1 / speed_at(s*L, drop), start, 1)[0])
    assert abs(numeric / accelerated_time(drop) - 1) < 1e-6
time_mean = L / accelerated_time(L)
space_mean = quad(lambda s: speed_at(s * L, L), 0, 1)[0]
assert space_mean > time_mean
f_acc5 = 1 / (2 * np.pi * accelerated_time(5e-9))
f_acc20 = 1 / (2 * np.pi * accelerated_time(L))

# Backscattering: total time in channel divided by number transmitted.
tau_scatter = tau * (1 + L / mfp)
rng = np.random.default_rng(7)
count = 400000
position, direction = np.zeros(count), 1
path_total, transmitted = 0.0, 0
while position.size:
    target = position + direction * rng.exponential(mfp, position.size)
    stopped = np.clip(target, 0, L)
    path_total += np.abs(stopped - position).sum()
    transmitted += np.count_nonzero(target >= L)
    position = target[(target > 0) & (target < L)]
    direction = -direction
tau_walk = path_total / v / transmitted
# Sampling error is a few parts in a thousand.
assert abs(tau_walk / tau_scatter - 1) < 0.02
f_scatter = 1 / (2 * np.pi * tau_scatter)

# Parasitic elements around the intrinsic channel.
C_int = C_area * L
g_m = C_area * v
C_gs, C_gd = C_int + C_fringe, C_fringe


def loaded_frequency(gm):
    R = 2 * R_side
    delay = (C_gs + C_gd) * (1 + R * g_ds) / gm + C_gd * R
    return 1 / (2 * np.pi * delay)


def nodal_frequency(gm, freq=1e8):
    """Unit gate voltage; solve inner source and drain node voltages."""
    s = 2j * np.pi * freq
    G = 1 / R_side
    matrix = np.array([[G + gm + g_ds + s*C_gs, -g_ds],
                       [-gm - g_ds, G + g_ds + s*C_gd]])
    vs, vd = np.linalg.solve(matrix, np.array([gm + s*C_gs, -gm + s*C_gd]))
    gate_current = s * C_gs * (1 - vs) + s * C_gd * (1 - vd)
    return freq * abs(-vd * G / gate_current)


g_m_scatter = C_int / tau_scatter
for gm in (g_m, g_m_scatter):
    assert abs(nodal_frequency(gm) / loaded_frequency(gm) - 1) < 1e-4
f_loaded = loaded_frequency(g_m)
f_both = loaded_frequency(g_m_scatter)
assert f_both < f_loaded < f_T

# Semiclassical tunnelling estimate for a square barrier, relative to flow
# over its top. Most of it comes from just below the top, where the
# semiclassical exponent fails; exact transmission gives about 0.1%.
barrier = 0.3
tunnel_ratio = quad(lambda d: np.exp(d*q/(kB*T)
                    - 2*L*np.sqrt(2*mt*d*q)/hbar) * q/(kB*T),
                    0, barrier, points=[0.001, 0.01, 0.1], limit=300)[0]
assert tunnel_ratio < 0.1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Channel length", L * 1e9, "nm")
show("Assumed average velocity", v * 100, "cm/s")
show("Transit time", tau * 1e15, "fs")
show("Intrinsic transit frequency", f_T / 1e12, "THz")
show("True unity-gain frequency, one velocity", f_unity / 1e12, "THz")
show("True/extrapolated frequency, one velocity", f_unity / f_T)
show("Temperature", T, "K")
show("Sheet density (rough)", n_sheet / 1e4, "cm^-2")
show("Transverse mass (rough)", mt / me, "electron masses")
show("Longitudinal mass (rough)", ml / me, "electron masses")
show("Reduced Fermi level eta, one ladder", eta)
show("Injection velocity, one ladder", v_inj * 100, "cm/s", 3)
show("Ladder splitting (rough)", splitting, "eV")
show("Injection velocity, two ladders", v_two * 100, "cm/s", 3)
show("Warmer temperature of use", T_hot, "K")
show("Injection velocity when warm, one ladder", v_hot*100, "cm/s", 3)
show("Differential velocity, one ladder", v_diff * 100, "cm/s", 3)
show("Differential/average velocity ratio, one ladder", degeneracy_factor)
show("f_T with that one-ladder ratio applied to assumed v",
     degeneracy_factor * f_T / 1e12, "THz", 3)
show("True/extrapolated frequency with time spread", theta_spread, "", 3)
show("Drain voltage (rough)", V_drain, "V")
show("Parabolic collisionless exit velocity", v_end * 100, "cm/s", 3)
show("f_T, acceleration over last 5 nm", f_acc5 / 1e12, "THz", 3)
show("f_T, acceleration over all 20 nm", f_acc20 / 1e12, "THz", 3)
show("Time-average velocity, 20 nm case", time_mean*100, "cm/s", 3)
show("Spatial-mean velocity, 20 nm case", space_mean*100, "cm/s", 3)
show("Mean free path (rough)", mfp * 1e9, "nm")
show("Transit delay with scattering", tau_scatter * 1e15, "fs")
show("Random-walk delay", tau_walk * 1e15, "fs")
show("f_T with scattering only", f_scatter / 1e12, "THz", 3)
show("Gate capacitance per area (rough)", C_area * 100, "uF/cm2")
show("Intrinsic gate capacitance", C_int * 1e9, "fF/um")
show("Intrinsic transconductance", g_m / 1000, "mS/um")
show("Fringing capacitance per side (rough)", C_fringe*1e9, "fF/um")
show("Series resistance per side (rough)", R_side*1e6, "ohm um")
show("Output conductance (rough)", g_ds / 1000, "mS/um")
show("f_T with parasitics only", f_loaded / 1e12, "THz", 3)
show("Transconductance with scattering", g_m_scatter/1000, "mS/um", 3)
show("f_T with scattering and parasitics", f_both / 1e12, "THz", 3)
show("Source-drain barrier for tunnelling test", barrier, "eV")
show("Semiclassical tunnelling/over-barrier current (too high)",
     tunnel_ratio, "", 2)
show("Mean channel field", V_drain / L / 1e8, "MV/cm", 3)
show("Band gap (rough)", gap, "eV")
show("Drain energy/band gap", V_drain / gap, "", 3)
print("checks complete")
```

Printed output:

```
Channel length: 20 nm
Assumed average velocity: 2e+07 cm/s
Transit time: 100 fs
Intrinsic transit frequency: 1.592 THz
True unity-gain frequency, one velocity: 1.667 THz
True/extrapolated frequency, one velocity: 1.047
Temperature: 300 K
Sheet density (rough): 1e+13 cm^-2
Transverse mass (rough): 0.19 electron masses
Longitudinal mass (rough): 0.92 electron masses
Reduced Fermi level eta, one ladder: 4.866
Injection velocity, one ladder: 2.16e+07 cm/s
Ladder splitting (rough): 0.1 eV
Injection velocity, two ladders: 1.53e+07 cm/s
Warmer temperature of use: 360 K
Injection velocity when warm, one ladder: 2.2e+07 cm/s
Differential velocity, one ladder: 3.03e+07 cm/s
Differential/average velocity ratio, one ladder: 1.405
f_T with that one-ladder ratio applied to assumed v: 2.24 THz
True/extrapolated frequency with time spread: 1.14
Drain voltage (rough): 0.7 V
Parabolic collisionless exit velocity: 1.16e+08 cm/s
f_T, acceleration over last 5 nm: 1.93 THz
f_T, acceleration over all 20 nm: 5.39 THz
Time-average velocity, 20 nm case: 6.78e+07 cm/s
Spatial-mean velocity, 20 nm case: 7.9e+07 cm/s
Mean free path (rough): 15 nm
Transit delay with scattering: 233.3 fs
Random-walk delay: 233.3 fs
f_T with scattering only: 0.682 THz
Gate capacitance per area (rough): 2.5 uF/cm2
Intrinsic gate capacitance: 0.5 fF/um
Intrinsic transconductance: 5 mS/um
Fringing capacitance per side (rough): 0.2 fF/um
Series resistance per side (rough): 75 ohm um
Output conductance (rough): 0.5 mS/um
f_T with parasitics only: 0.712 THz
Transconductance with scattering: 2.14 mS/um
f_T with scattering and parasitics: 0.331 THz
Source-drain barrier for tunnelling test: 0.3 eV
Semiclassical tunnelling/over-barrier current (too high): 0.01
Mean channel field: 0.35 MV/cm
Band gap (rough): 1.12 eV
Drain energy/band gap: 0.625
checks complete
```
